# Zero-bias permittivity does not fix the charge of a DRAM capacitor: a program that tests the result

```python
# RESULT UNDER TEST
# The charge of a nonlinear capacitor is the integral of its differential
# capacitance over voltage; zero-bias permittivity does not fix or rank it.
# With hysteresis, the polarization jump must be added to that integral.
# Model: E = f(P) = a P + b P^3 + c P^5,  D = eps0*kb*E + P
#   E field (MV/cm), P polarization and D charge density (uC/cm2)
#   k = (dD/dE)/eps0 small-signal permittivity, kb its background part
# Cell: plate and bit-line precharge at VDD/2, capacitor voltage +-V0.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, simpson
from scipy.optimize import brentq

eps0 = sc.epsilon_0 * 1e8 / 1e-2       # (uC/cm2)/(MV/cm)
kb = 25.0
thickness = 5.0                        # nm
VDD = 1.0                              # V
V0 = VDD / 2
E_op = V0 / thickness * 10             # 1 V/nm = 10 MV/cm
area = 0.15                            # um2
C_BL = 30.0                            # fF
to_fC = 10 * area                      # uC/cm2 times um2 = 10 fC


def make_film(k_zero, b, c):
    return (1 / (eps0 * (k_zero - kb)), b, c)


film_A = make_film(60.0, 0.30, 0.0)
film_B = make_film(40.0, -0.08, 0.008)
film_H = make_film(40.0, -0.20, 0.020)     # hysteretic film
film_L = make_film(60.0, 0.0, 0.0)         # linear, same k(0) as A


def f(film, P):
    a, b, c = film
    return a * P + b * P**3 + c * P**5


def df(film, P):
    a, b, c = film
    return a + 3 * b * P**2 + 5 * c * P**4


def P_of_E(film, E, low=-20.0, high=20.0):
    return brentq(lambda P: f(film, P) - E, low, high, xtol=1e-14)


def D_of_E(film, E):
    return eps0 * kb * E + P_of_E(film, E)


def k_of_E(film, E):
    return kb + 1 / (eps0 * df(film, P_of_E(film, E)))


def relaxed_D(film, E):
    """Charge density after the polarization relaxes in time from P = 0."""
    sol = solve_ivp(lambda t, P: E - f(film, P), (0, 150), [0.0],
                    method="LSODA", rtol=1e-10, atol=1e-12)
    assert sol.success
    return eps0 * kb * E + sol.y[0, -1]


# Single-valued response of the two main films
P_grid = np.linspace(-10, 10, 20001)
assert min(df(film_A, P_grid)) > 0 and min(df(film_B, P_grid)) > 0

# Differential permittivity and its integral against relaxed states
charge = {}
for name, film in (("A", film_A), ("B", film_B)):
    for E in (0.0, 0.5, 1.0):
        h = 0.003
        measured = (relaxed_D(film, E + h) - relaxed_D(film, E - h)) / (2*h*eps0)
        assert abs(measured / k_of_E(film, E) - 1) < 1e-3
    integral = eps0 * quad(lambda E: k_of_E(film, E), 0, E_op)[0]
    assert abs(integral - relaxed_D(film, E_op)) < 1e-5
    swing = relaxed_D(film, E_op) - relaxed_D(film, -E_op)
    assert abs(swing - 2 * integral) < 1e-5
    charge[name] = integral
    # leading nonlinear term of P(E)
    a, b, c = film
    small = 0.01
    cubic = (P_of_E(film, small) - small / a) / small**3
    assert abs(cubic / (-b / a**4) - 1) < 0.01

# Same k(0), different charge; higher k(0) and higher peak, lower charge
D_linear = relaxed_D(film_L, E_op)
assert abs(k_of_E(film_L, 0) - k_of_E(film_A, 0)) < 1e-9
assert D_linear > 1.2 * charge["A"]
E_scan = np.linspace(0, 3, 1501)
peak_A = max(k_of_E(film_A, E) for E in E_scan)
k_scan_B = np.array([k_of_E(film_B, E) for E in E_scan])
peak_B, E_peak_B = k_scan_B.max(), E_scan[k_scan_B.argmax()]
assert k_of_E(film_A, 0) > k_of_E(film_B, 0) and peak_A > peak_B
assert charge["A"] < charge["B"]

# Crossing of permittivities precedes crossing of charges
E_k = brentq(lambda E: k_of_E(film_A, E) - k_of_E(film_B, E), 0.05, 0.99)
E_q = brentq(lambda E: D_of_E(film_A, E) - D_of_E(film_B, E), 0.3, 1.0)
net_area = quad(lambda E: k_of_E(film_A, E) - k_of_E(film_B, E), 0, E_q)[0]
assert abs(net_area) < 1e-6 and E_k < E_q < E_op


# Bit-line signal: charge conservation against a circuit transient
def signal(film):
    def balance(u):
        left = D_of_E(film, E_op) - D_of_E(film, 10 * u / thickness)
        return to_fC * left - C_BL * u
    return brentq(balance, 0, V0)


def transient_signal(film, R=10.0):        # kohm, so time is in ps
    def rate(t, y):
        P, v_line = y
        current = (0.1 * thickness * f(film, P) - v_line) / R
        dD_dP = 1 + eps0 * kb * df(film, P)
        return [-current / (to_fC * dD_dP), current / C_BL]
    sol = solve_ivp(rate, (0, 5000), [P_of_E(film, E_op), 0.0],
                    method="LSODA", rtol=1e-9, atol=1e-11)
    assert sol.success
    return sol.y[1, -1]


def linear_signal(C):
    return V0 * C / (C + C_BL)


u, u_equal, u_naive, C_zero = {}, {}, {}, {}
for name, film in (("A", film_A), ("B", film_B)):
    u[name] = signal(film)
    assert abs(u[name] - transient_signal(film)) < 1e-5
    u_equal[name] = linear_signal(to_fC * charge[name] / V0)
    C_zero[name] = to_fC * eps0 * k_of_E(film, 0) * 10 / thickness
    u_naive[name] = linear_signal(C_zero[name])
assert u["A"] < u_equal["A"] and u["B"] > u_equal["B"]
assert u["A"] < u["B"] and u_naive["A"] > u_naive["B"]

# Hysteretic film: branch integral plus jump gives the total charge
a, b, c = film_H
root = np.sqrt(9 * b**2 - 20 * a * c)
P_fold = np.sqrt((-3 * b - root) / (10 * c))
P_fold_upper = np.sqrt((-3 * b + root) / (10 * c))
E_jump = f(film_H, P_fold)
E_return = f(film_H, P_fold_upper)
assert 0 < E_return < E_jump < E_op


def k_branch(E, low, high):
    return kb + 1 / (eps0 * df(film_H, P_of_E(film_H, E, low, high)))


# E = E_jump - s^2 removes the integrable singularity at the fold
lower_part = quad(lambda s: 2 * s * k_branch(E_jump - s*s, 0, P_fold),
                  0, np.sqrt(E_jump))[0]
upper_part = quad(lambda E: k_branch(E, P_fold_upper, 8), E_jump, E_op)[0]
D_small_signal = eps0 * (lower_part + upper_part)
jump = P_of_E(film_H, E_jump, P_fold_upper, 8) - P_fold
D_total_H = relaxed_D(film_H, E_op)
assert jump > 0.1
assert abs(D_total_H - D_small_signal - jump) < 1e-4

# Neglected effect: series interface layer, given as equivalent SiO2
t_interface, k_oxide = 0.05, 3.9           # nm, relative permittivity


def D_series(film):
    def excess(E):
        E_layer = D_of_E(film, E) / (eps0 * k_oxide)
        return 0.1 * (E * thickness + E_layer * t_interface) - V0
    return D_of_E(film, brentq(excess, 0, E_op))


series_A, series_B = D_series(film_A), D_series(film_B)
C_film = eps0 * 60 / thickness
C_layer = eps0 * k_oxide / t_interface
expected = 10 * V0 / (1 / C_film + 1 / C_layer) ** 1 if False else \
    10 * V0 * C_film * C_layer / (C_film + C_layer)
assert abs(D_series(film_L) - expected) < 1e-8
assert series_A < series_B

# Neglected effect: coaxial shape, charge per equivalent planar area
r_in = 15.0                                # nm
r_out = r_in + thickness
nodes, weights = np.polynomial.legendre.leggauss(12)
radii = r_in + thickness * (nodes + 1) / 2


def field_from_D(film, D):
    P = brentq(lambda p: eps0 * kb * f(film, p) + p - D, -20, 20)
    return f(film, P)


def D_coaxial(film):
    def excess(D_in):
        fields = [field_from_D(film, D_in * r_in / r) for r in radii]
        return 0.1 * thickness / 2 * np.dot(weights, fields) - V0
    D_in = brentq(excess, 0, 20)
    return D_in * r_in * np.log(r_out / r_in) / thickness


assert abs(D_coaxial(film_L) - D_linear) < 1e-5
coax_A, coax_B = D_coaxial(film_A), D_coaxial(film_B)
assert coax_A < coax_B

# Neglected effect: adverse shift of the linear coefficient with temperature
shift = 0.10
warm_A = (film_A[0] * (1 - shift),) + film_A[1:]
warm_B = (film_B[0] * (1 + shift),) + film_B[1:]
shift_A, shift_B = D_of_E(warm_A, E_op), D_of_E(warm_B, E_op)
assert shift_A < shift_B
combined_gap = D_series(warm_B) - D_series(warm_A)

# Neglected effect: direct tunnelling (WKB transmission, thermal supply)
barrier, mass_ratio, T_use = 2.0, 0.3, 358.0     # eV, electron masses, K
decay = 2 * np.sqrt(2 * mass_ratio * sc.m_e * sc.e) / sc.hbar * thickness*1e-9


def wkb_exponent(energy):
    high = np.maximum(barrier - energy, 0) ** 1.5
    low = np.maximum(barrier - V0 - energy, 0) ** 1.5
    return decay * 2 / (3 * V0) * (high - low)


def tunnel_current(T):                     # A/cm2
    energy = np.linspace(-3, barrier + 0.8, 30001)
    kT = sc.k * T / sc.e
    supply = np.logaddexp(0, -energy/kT) - np.logaddexp(0, -(energy + V0)/kT)
    integral = np.trapezoid(np.exp(-wkb_exponent(energy)) * supply, energy) \
        if hasattr(np, "trapezoid") else \
        np.trapz(np.exp(-wkb_exponent(energy)) * supply, energy)
    front = sc.e * sc.m_e * sc.k * T / (2 * np.pi**2 * sc.hbar**3)
    return front * integral * sc.e / 1e4


direct = decay * quad(lambda x: np.sqrt(barrier - V0 * x), 0, 1)[0]
assert abs(direct - wkb_exponent(0.0)) < 1e-8
# Cold limit against the mean-barrier closed form, good to order 1/exponent
mean = barrier - V0 / 2
closed = sc.e**2 / (2*np.pi*sc.h*(thickness*1e-9)**2) / mass_ratio / 1e4 * (
    mean * np.exp(-decay * np.sqrt(mean))
    - (mean + V0) * np.exp(-decay * np.sqrt(mean + V0)))
assert abs(tunnel_current(20.0) / closed - 1) < 0.2
J_tunnel = tunnel_current(T_use)
refresh = 0.064                            # s
J_limit = 1e-7                             # A/cm2, rough retention limit
lost_tunnel = J_tunnel * refresh * 1e6
lost_limit = J_limit * refresh * 1e6
E_breakdown = 4.0                          # MV/cm, rough
assert lost_limit < 0.01 * charge["A"] and lost_tunnel < lost_limit

# Printed example
print(f"eps0 = {eps0:.5f} (uC/cm2)/(MV/cm); background kb = {kb:.0f}")
print(f"thickness {thickness:.1f} nm, VDD {VDD:.1f} V, V0 {V0:.2f} V")
print(f"operating field {E_op:.2f} MV/cm")
print(f"cell area {area:.2f} um2, bit line {C_BL:.0f} fF")
print("coefficients a, b, c for E in MV/cm and P in uC/cm2:")
for name, film in (("A", film_A), ("B", film_B), ("H", film_H)):
    print(f"  film {name}: {film[0]:.4f}, {film[1]:.3f}, {film[2]:.3f}")
print("E (MV/cm), k of A, k of B:")
E_five = np.linspace(0, E_op, 5)
for E in E_five:
    print(f"  {E:.2f}  {k_of_E(film_A, E):.2f}  {k_of_E(film_B, E):.2f}")
print(f"peak k: A {peak_A:.2f}; B {peak_B:.2f} at {E_peak_B:.2f} MV/cm")
for name, film in (("A", film_A), ("B", film_B)):
    D = charge[name]
    hand = eps0 * simpson([k_of_E(film, E) for E in E_five], x=E_five)
    print(f"film {name}: P at V0 = {P_of_E(film, E_op):.4f} uC/cm2")
    print(f"  charge density {D:.3f} uC/cm2, cell {to_fC*D:.3f} fC")
    print(f"  five-point Simpson {hand:.3f} uC/cm2")
    print(f"  average k = {D/(eps0*E_op):.2f}")
    print(f"  estimate k(0)*E: {eps0*k_of_E(film, 0)*E_op:.3f} uC/cm2")
    print(f"  estimate k(E)*E: {eps0*k_of_E(film, E_op)*E_op:.3f} uC/cm2")
    print(f"  zero-bias capacitance {C_zero[name]:.2f} fF")
    print(f"  bit-line signal {1e3*u[name]:.1f} mV")
    print(f"  signal, linear with same charge {1e3*u_equal[name]:.1f} mV")
    print(f"  signal predicted from k(0) {1e3*u_naive[name]:.1f} mV")
print(f"charge ratio B/A = {charge['B']/charge['A']:.3f}")
print(f"k curves cross at {E_k:.3f} MV/cm")
print(f"charges cross at {E_q:.3f} MV/cm, {0.1*E_q*thickness:.3f} V")
print(f"film H: jump up {E_jump:.3f}, back {E_return:.3f} MV/cm")
print(f"  small-signal integral {D_small_signal:.3f} uC/cm2")
print(f"  missed jump {jump:.3f}, total {D_total_H:.3f} uC/cm2")
print(f"interface {t_interface:.2f} nm SiO2 equivalent (k {k_oxide:.1f}):")
print(f"  charge A {series_A:.3f}, B {series_B:.3f} uC/cm2")
print(f"coaxial, inner radius {r_in:.0f} nm:")
print(f"  charge A {coax_A:.3f}, B {coax_B:.3f} uC/cm2")
print(f"a shifted {100*shift:.0f}% against the ranking:")
print(f"  charge A {shift_A:.3f}, B {shift_B:.3f} uC/cm2")
print(f"  with interface too, B minus A {combined_gap:.3f} uC/cm2")
print(f"tunnelling: {barrier:.1f} eV, mass {mass_ratio:.1f}, {T_use:.0f} K")
print(f"  current {J_tunnel:.1e} A/cm2, loss {lost_tunnel:.1e} uC/cm2")
print(f"leakage limit {J_limit:.0e} A/cm2 for {1e3*refresh:.0f} ms")
print(f"  loss {lost_limit:.4f} uC/cm2")
print(f"breakdown {E_breakdown:.0f} MV/cm, margin {E_breakdown/E_op:.1f}")
print("success")
```

Running it gives:

```
eps0 = 0.08854 (uC/cm2)/(MV/cm); background kb = 25
thickness 5.0 nm, VDD 1.0 V, V0 0.50 V
operating field 1.00 MV/cm
cell area 0.15 um2, bit line 30 fF
coefficients a, b, c for E in MV/cm and P in uC/cm2:
  film A: 0.3227, 0.300, 0.000
  film B: 0.7529, -0.080, 0.008
  film H: 0.7529, -0.200, 0.020
E (MV/cm), k of A, k of B:
  0.00  60.00  40.00
  0.25  42.85  40.55
  0.50  35.88  42.50
  0.75  33.03  47.07
  1.00  31.48  53.70
peak k: A 60.00; B 53.74 at 1.01 MV/cm
film A: P at V0 = 1.2562 uC/cm2
  charge density 3.470 uC/cm2, cell 5.205 fC
  five-point Simpson 3.444 uC/cm2
  average k = 39.19
  estimate k(0)*E: 5.313 uC/cm2
  estimate k(E)*E: 2.787 uC/cm2
  zero-bias capacitance 15.94 fF
  bit-line signal 118.8 mV
  signal, linear with same charge 128.8 mV
  signal predicted from k(0) 173.5 mV
film B: P at V0 = 1.6986 uC/cm2
  charge density 3.912 uC/cm2, cell 5.868 fC
  five-point Simpson 3.905 uC/cm2
  average k = 44.18
  estimate k(0)*E: 3.542 uC/cm2
  estimate k(E)*E: 4.755 uC/cm2
  zero-bias capacitance 10.63 fF
  bit-line signal 144.2 mV
  signal, linear with same charge 140.6 mV
  signal predicted from k(0) 130.8 mV
charge ratio B/A = 1.128
k curves cross at 0.299 MV/cm
charges cross at 0.723 MV/cm, 0.361 V
film H: jump up 0.614, back 0.545 MV/cm
  small-signal integral 3.906 uC/cm2
  missed jump 1.027, total 4.933 uC/cm2
interface 0.05 nm SiO2 equivalent (k 3.9):
  charge A 3.209, B 3.445 uC/cm2
coaxial, inner radius 15 nm:
  charge A 3.467, B 3.913 uC/cm2
a shifted 10% against the ranking:
  charge A 3.493, B 3.647 uC/cm2
  with interface too, B minus A 0.028 uC/cm2
tunnelling: 2.0 eV, mass 0.3, 358 K
  current 1.4e-08 A/cm2, loss 9.1e-04 uC/cm2
leakage limit 1e-07 A/cm2 for 64 ms
  loss 0.0064 uC/cm2
breakdown 4 MV/cm, margin 4.0
success
```
